# Electron Subbands in a Uniform Field Against a Hard Wall: test program

```python
"""
Result under test: an electron of mass m, pressed by a constant force F
against a hard wall at z = 0 (potential energy F*z for z > 0), has levels
    E_n = a_n * (F^2 / (2 m))^(1/3),   Ai(-a_n) = 0,
in Hartree atomic units. A second hard wall at z = t (a thin channel)
raises the levels and destroys the two-thirds power law when t is small.
Symbols: length = (2 m F)^(-1/3), the natural length of the problem;
mEh = 0.001 hartree; a0 = bohr.
The reference side is a finite-difference Hamiltonian without Airy functions.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
FIELD_V_M = physical_constants["atomic unit of electric field"][0]


def grid_solve(mass, force, width, intervals, count, vectors=False):
    """Lowest states between hard walls at 0 and width."""
    h = width / intervals
    z = h * np.arange(1, intervals)
    diagonal = 1 / (mass * h**2) + force * z
    off = np.full(intervals - 2, -1 / (2 * mass * h**2))
    result = eigh_tridiagonal(diagonal, off, eigvals_only=not vectors,
                              select="i", select_range=(0, count - 1))
    return (z, h, result[0], result[1]) if vectors else result


def grid_levels(mass, force, width, count=1, intervals=2000):
    """Energies with the leading h^2 grid error removed."""
    coarse = grid_solve(mass, force, width, intervals, count)
    fine = grid_solve(mass, force, width, 2 * intervals, count)
    return (4 * fine - coarse) / 3


def airy_contour(y):
    """Ai(y) by quadrature along the line Im q = 1."""
    s = np.linspace(-10, 10, 4001)
    q = s + 1j
    values = np.exp(1j * (q**3 / 3 + y * q))
    return (np.sum(values) * (s[1] - s[0]) / (2 * np.pi)).real


mass, force, count = 0.3, 2e-4, 4
half_line_box = 500.0
zeros, _, _, slopes = ai_zeros(count)
a = -zeros
length = (2 * mass * force) ** (-1 / 3)
unit_energy = (force**2 / (2 * mass)) ** (1 / 3)
energies = a * unit_energy

# Airy function, its zeros and its decay bound from the contour integral
for y in (-5.0, -1.0, 0.0, 1.0, 3.0, 5.0):
    assert abs(airy_contour(y) - airy(y)[0]) < 1e-10
    if y > 0:
        bound = np.exp(-2 * y**1.5 / 3) / (2 * np.sqrt(np.pi) * y**0.25)
        assert 0 < airy_contour(y) <= bound
for root in a:
    assert abs(airy_contour(-root)) < 1e-9

# Energies, and powers of force and mass, from diagonalization
numeric = grid_levels(mass, force, half_line_box, count)
assert np.allclose(numeric, energies, rtol=1e-6, atol=0)
low_f = grid_levels(mass, 1e-4, half_line_box, count)
high_f = grid_levels(mass, 8e-4, half_line_box, count)
force_power = np.log(high_f / low_f) / np.log(8)
assert np.allclose(force_power, 2 / 3, atol=1e-6)
light = grid_levels(0.15, force, half_line_box, count)
heavy = grid_levels(0.60, force, half_line_box, count)
mass_power = np.log(heavy / light) / np.log(4)
assert np.allclose(mass_power, -1 / 3, atol=1e-6)

# Wavefunctions, node counts, mean distance and kinetic energy
z, h, _, vectors = grid_solve(mass, force, half_line_box, 4000, count, True)
mean_z, kinetic = np.zeros(count), np.zeros(count)
for n in range(count):
    psi = vectors[:, n] / np.sqrt(h)
    formula = airy(z / length - a[n])[0] / (np.sqrt(length) * abs(slopes[n]))
    psi *= np.sign(np.dot(psi, formula))
    assert np.max(abs(psi - formula)) < 1e-3 * np.max(abs(formula))
    core = psi[abs(psi) > 1e-6 * np.max(abs(psi))]
    assert np.sum(core[1:] * core[:-1] < 0) == n
    mean_z[n] = h * np.sum(z * psi**2)
    padded = np.concatenate(([0.0], psi, [0.0]))
    kinetic[n] = np.sum(np.diff(padded) ** 2) / (2 * mass * h)
assert np.allclose(mean_z, 2 * energies / (3 * force), rtol=1e-4)
assert np.allclose(kinetic, energies / 3, rtol=1e-3)

# Large-n estimate of the zeros
index = np.arange(1, count + 1)
estimate = (3 * np.pi * (4 * index - 1) / 8) ** (2 / 3)
estimate_error = abs(estimate / a - 1)
assert estimate_error[0] < 0.01 and np.all(np.diff(estimate_error) < 0)


def channel_root(tau):
    """Lowest scaled energy between two hard walls, from Ai and Bi."""
    def mismatch(e):
        ai0, _, bi0, _ = airy(-e)
        ai1, _, bi1, _ = airy(tau - e)
        return ai0 * bi1 - bi0 * ai1
    trial = np.arange(a[0], 20, 0.01)
    values = mismatch(trial)
    k = np.where(values[1:] * values[:-1] < 0)[0][0]
    return brentq(mismatch, trial[k], trial[k + 1], xtol=1e-13)


# Thin channels: two-wall condition, first-order shift, local field power
thicknesses = np.array([150.0, 100.0, 75.0, 50.0, 20.0])
channel, shift, shift_formula, local_power = [], [], [], []
for t in thicknesses:
    tau = t / length
    level = grid_levels(mass, force, t)[0]
    root = channel_root(tau)
    assert abs(level / (root * unit_energy) - 1) < 1e-6
    ai1, _, bi1, _ = airy(tau - a[0])
    channel.append(level)
    shift.append((root - a[0]) * unit_energy)
    shift_formula.append(unit_energy * ai1 / (np.pi * slopes[0]**2 * bi1))
    up = grid_levels(mass, force * 1.01, t)[0]
    down = grid_levels(mass, force / 1.01, t)[0]
    local_power.append(np.log(up / down) / (2 * np.log(1.01)))
assert min(shift) > 0
assert abs(shift_formula[1] / shift[1] - 1) < 0.01
assert abs(shift_formula[2] / shift[2] - 1) < 0.15
assert abs(local_power[0] - 2 / 3) < 1e-4
assert np.all(np.diff(local_power) < 0)

# Thinnest channel: box energy plus F*t/2, remainder quadratic in F
t_thin = thicknesses[-1]
box_energy = np.pi**2 / (2 * mass * t_thin**2)
thin_estimate = box_energy + force * t_thin / 2
remainder = [grid_levels(mass, f, t_thin, intervals=800)[0]
             - box_energy - f * t_thin / 2 for f in (force, 2 * force)]
assert remainder[0] < 0 and abs(remainder[1] / remainder[0] - 4) < 0.04

print(f"mass m = {mass:.2f} electron masses")
print(f"force F = {force:.1e} Eh/a0")
print(f"electric field = {force * FIELD_V_M / 1e8:.4f} MV/cm")
print(f"natural length = {length:.4f} a0 = {length * BOHR_NM:.4f} nm")
print(f"energy unit (F^2/2m)^(1/3) = {1e3 * unit_energy:.5f} mEh")
for n in range(count):
    print(f"n={n+1}: a_n = {a[n]:.6f}, large-n estimate = {estimate[n]:.6f}, "
          f"relative error = {100 * estimate_error[n]:.3f} %")
    print(f"n={n+1}: E formula = {1e3 * energies[n]:.5f} mEh"
          f" = {energies[n] * HARTREE_EV:.5f} eV,"
          f" E grid = {1e3 * numeric[n]:.5f} mEh")
    print(f"n={n+1}: grid mean z = {mean_z[n]:.3f} a0, "
          f"turning point E/F = {energies[n] / force:.3f} a0, "
          f"grid kinetic energy = {1e3 * kinetic[n]:.4f} mEh")
    print(f"n={n+1}: grid power of F = {force_power[n]:.6f}, "
          f"grid power of m = {mass_power[n]:.6f}")
print(f"gap E2-E1 = {1e3 * (energies[1] - energies[0]):.5f} mEh"
      f" = {(energies[1] - energies[0]) * HARTREE_EV:.5f} eV")
for i, t in enumerate(thicknesses):
    print(f"t={t:.0f} a0: t/length = {t / length:.3f}, "
          f"E1 grid = {1e3 * channel[i]:.5f} mEh, "
          f"local power of F = {local_power[i]:.4f}")
    print(f"t={t:.0f} a0: shift from two-wall condition = "
          f"{1e3 * shift[i]:.4e} mEh")
    if t >= 75:
        print(f"t={t:.0f} a0: first-order shift = "
              f"{1e3 * shift_formula[i]:.4e} mEh")
print(f"t={t_thin:.0f} a0: box energy = {1e3 * box_energy:.5f} mEh, "
      f"F*t/2 = {1e3 * force * t_thin / 2:.5f} mEh")
print(f"t={t_thin:.0f} a0: thin-film estimate = {1e3 * thin_estimate:.5f} mEh")
print(f"t={t_thin:.0f} a0: remainder at F = {1e3 * remainder[0]:.5f} mEh, "
      f"ratio on doubling F = {remainder[1] / remainder[0]:.4f}")
print("OK")
```

Running it gives:

```
mass m = 0.30 electron masses
force F = 2.0e-04 Eh/a0
electric field = 1.0284 MV/cm
natural length = 20.2740 a0 = 1.0729 nm
energy unit (F^2/2m)^(1/3) = 4.05480 mEh
n=1: a_n = 2.338107, large-n estimate = 2.320251, relative error = 0.764 %
n=1: E formula = 9.48056 mEh = 0.25798 eV, E grid = 9.48056 mEh
n=1: grid mean z = 31.602 a0, turning point E/F = 47.403 a0, grid kinetic energy = 3.1602 mEh
n=1: grid power of F = 0.666667, grid power of m = -0.333333
n=2: a_n = 4.087949, large-n estimate = 4.081810, relative error = 0.150 %
n=2: E formula = 16.57582 mEh = 0.45105 eV, E grid = 16.57582 mEh
n=2: grid mean z = 55.252 a0, turning point E/F = 82.879 a0, grid kinetic energy = 5.5253 mEh
n=2: grid power of F = 0.666667, grid power of m = -0.333333
n=3: a_n = 5.520560, large-n estimate = 5.517164, relative error = 0.062 %
n=3: E formula = 22.38477 mEh = 0.60912 eV, E grid = 22.38477 mEh
n=3: grid mean z = 74.615 a0, turning point E/F = 111.924 a0, grid kinetic energy = 7.4616 mEh
n=3: grid power of F = 0.666667, grid power of m = -0.333333
n=4: a_n = 6.786708, large-n estimate = 6.784454, relative error = 0.033 %
n=4: E formula = 27.51875 mEh = 0.74882 eV, E grid = 27.51875 mEh
n=4: grid mean z = 91.728 a0, turning point E/F = 137.594 a0, grid kinetic energy = 9.1730 mEh
n=4: grid power of F = 0.666667, grid power of m = -0.333333
gap E2-E1 = 7.09526 mEh = 0.19307 eV
t=150 a0: t/length = 7.399, E1 grid = 9.48056 mEh, local power of F = 0.6667
t=150 a0: shift from two-wall condition = 3.2967e-07 mEh
t=150 a0: first-order shift = 3.2967e-07 mEh
t=100 a0: t/length = 4.932, E1 grid = 9.48531 mEh, local power of F = 0.6640
t=100 a0: shift from two-wall condition = 4.7469e-03 mEh
t=100 a0: first-order shift = 4.7298e-03 mEh
t=75 a0: t/length = 3.699, E1 grid = 9.62962 mEh, local power of F = 0.6209
t=75 a0: shift from two-wall condition = 1.4906e-01 mEh
t=75 a0: first-order shift = 1.3799e-01 mEh
t=50 a0: t/length = 2.466, E1 grid = 11.41589 mEh, local power of F = 0.4094
t=50 a0: shift from two-wall condition = 1.9353e+00 mEh
t=20 a0: t/length = 0.986, E1 grid = 43.11914 mEh, local power of F = 0.0462
t=20 a0: shift from two-wall condition = 3.3639e+01 mEh
t=20 a0: box energy = 41.12335 mEh, F*t/2 = 2.00000 mEh
t=20 a0: thin-film estimate = 43.12335 mEh
t=20 a0: remainder at F = -0.00421 mEh, ratio on doubling F = 3.9998
OK
```
